\section*{Depolarisation shift of an intersubband transition and its dependence on population difference}

\section{What dimensions and symmetry fix}

A quantum well has two subbands separated by $E_{21}=E_2-E_1>0$, with sheet densities $N_1$ and $N_2$ that count both spins. Light polarised along the growth axis $z$ makes the charge oscillate across the well. This charge produces an electric field of its own, which moves the resonance from $E_{21}$ to another energy $E_r$.

Write $\Delta N=N_1-N_2$ and
\begin{equation}
C=\frac{e^2}{\varepsilon_0\varepsilon},
\end{equation}
where $\varepsilon$ is the background dielectric constant at the frequency of the light. The constant $C$ has the dimension energy times length. The induced field is proportional to $C$, and the linear response to a field is proportional to $\Delta N$, as shown next, so the two enter the resonance only as the product $C\Delta N$. If $S$ is a length set by the envelopes, $CS\Delta N$ is an energy, and the only dimensionless combination of $C\Delta N$, $S$ and $E_{21}$ is $x=CS\Delta N/E_{21}$, apart from its powers. Equal populations are described by a multiple of the unit matrix, which commutes with every perturbation. The response therefore depends on $\Delta N$, not on $N_1$ and $N_2$ separately. Exchanging the labels 1 and 2 reverses both $E_{21}$ and $\Delta N$, leaves $x$ unchanged, and maps the pair of frequencies $\pm E_r/\hbar$ onto itself. Hence
\begin{equation}
E_r^2=E_{21}^2\,g(x),\qquad g(0)=1 .
\end{equation}

The small oscillation has two real variables, a displacement and its conjugate. Its frequencies are $\pm E_r/\hbar$, so $E_r^2$ is minus the determinant of a traceless $2\times2$ matrix. The induced field depends on the displacement alone and changes one element of that matrix. The determinant is linear in that element, so $g(x)=1+ax$. The number $a$ and the length $S$ remain to be found.

\section{Assumptions and theorem}

\begin{enumerate}
\item Two subbands with real, orthonormal envelopes $\phi_1(z)$, $\phi_2(z)$ are kept. They have the same in-plane mass, so $E_{21}$ does not depend on the in-plane wavevector $\mathbf k$.
\item The fields are uniform in the plane (in-plane wavevector $q\to0$).
\item Electrons interact through the time-dependent Hartree potential. Its linear response is the random-phase approximation. Exchange and correlation are left out.
\item $E_{21}$ and the envelopes belong to the static self-consistent potential, including the field of the electrons at rest and of the donors.
\item $\varepsilon$ is real and constant near the resonance.
\end{enumerate}

\subsection*{Theorem}
Under these assumptions
\begin{equation}
E_r^2=E_{21}^2+2E_{21}\,C\,S\,(N_1-N_2),
\label{main}
\end{equation}
\begin{equation}
S=\int_{-\infty}^{\infty}F(z)^2dz,\qquad F(z)=\int_{-\infty}^{z}\phi_1(z')\phi_2(z')\,dz' .
\label{S}
\end{equation}
At fixed $E_{21}$, $S$ and $\varepsilon$, the increase of the squared resonance frequency is proportional to the population difference.

\section{Lemma 1: a closed equation for the populations}

\subsection*{Statement}
Let $N_{ij}=(2/A)\sum_{\mathbf k}\rho_{ij}(\mathbf k)$, where $\rho(\mathbf k)$ is the one-particle density matrix per spin and $A$ the area. Then $i\hbar\,\dot N=[H,N]$ with $H_{ij}=E_i\delta_{ij}+W_{ij}$. Here $W_{ij}=\int\phi_i v\phi_j\,dz$, and $v(z,t)$ is the change of the electron's potential energy.

\subsection*{Proof}
Since $v$ is uniform in the plane, it conserves $\mathbf k$, and each $\rho(\mathbf k)$ obeys
\begin{equation}
i\hbar\,\dot\rho(\mathbf k)=\Big[H+\frac{\hbar^2k^2}{2m}\mathbf 1,\;\rho(\mathbf k)\Big].
\end{equation}
The kinetic term is a multiple of the unit matrix because the masses are equal, so it drops out. What remains of the Hamiltonian is the same for every $\mathbf k$, and the sum over $\mathbf k$ gives the statement. $\square$

The distribution over $\mathbf k$ has disappeared. A cold Fermi sea, a thermal distribution and a pumped one with the same $N_1$ and $N_2$ have the same resonance in this model.

\section{Lemma 2: the depolarising potential}

\subsection*{Statement}
A density change $\delta n=X\phi_1\phi_2$ produces the matrix element $W_{21}=CSX$.

\subsection*{Proof}
The electron charge is $-e$, so the electrostatic potential obeys $\Phi''=e\,\delta n/(\varepsilon_0\varepsilon)$. The potential energy $v=-e\Phi$ then obeys
\begin{equation}
v''=-C\,\delta n=-CX\phi_1\phi_2 .
\label{poisson}
\end{equation}
Orthogonality gives $F(\infty)=\int\phi_1\phi_2\,dz=0$. The density change is neutral as a whole, and its own field vanishes on both sides of the well. One integration from the left gives $v'=-CXF$. Since $F'=\phi_1\phi_2$, integration by parts yields
\begin{equation}
W_{21}=\int F'v\,dz=\big[Fv\big]_{-\infty}^{\infty}-\int Fv'\,dz=CX\int F^2dz .
\end{equation}
The boundary term vanishes because $F\to0$ at both ends while $v$ stays finite. $\square$

\subsection*{Remark: finite wavevector}
At finite $q$, equation (\ref{poisson}) becomes $v''-q^2v=-C\,\delta n$, whose Green function is $e^{-q|z-z'|}/(2q)$. The length $S$ is replaced by
\begin{equation}
S(q)=\frac1{2q}\iint\phi_1\phi_2(z)\,e^{-q|z-z'|}\,\phi_1\phi_2(z')\,dz\,dz' .
\end{equation}
Expand the exponential. The term $1/(2q)$ vanishes by neutrality. The next term is $-\tfrac12\iint\phi_1\phi_2(z)\,|z-z'|\,\phi_1\phi_2(z')\,dz\,dz'$, which equals $S$ because it uses the $q=0$ solution of (\ref{poisson}). The term after it contains $\tfrac q4(z-z')^2$. Neutrality leaves only the cross product $-2zz'$, so with $z_{12}=\int\phi_1z\phi_2\,dz$
\begin{equation}
S(q)=S-\tfrac12\,q\,z_{12}^2+O(q^2).
\label{Sq}
\end{equation}

\section{Proof of the theorem}

Put $N=\mathrm{diag}(N_1,N_2)+\delta N$ and keep first order. Then $i\hbar\,\delta\dot N=[\mathrm{diag}(E_1,E_2),\delta N]+[W,\mathrm{diag}(N_1,N_2)]$. Both commutators have zero diagonal, so the populations do not change at this order. The other elements are
\begin{align}
i\hbar\,\dot N_{21}&=E_{21}N_{21}+(N_1-N_2)W_{21},\\
i\hbar\,\dot N_{12}&=-E_{21}N_{12}-(N_1-N_2)W_{12}.
\end{align}
The envelopes are real, so $W_{12}=W_{21}$, and the density change is $\delta n=(N_{12}+N_{21})\phi_1\phi_2$. Define $X=N_{21}+N_{12}$ and $Y=N_{21}-N_{12}$. In the sum of the two equations the induced terms cancel; in the difference they add:
\begin{align}
i\hbar\,\dot X&=E_{21}Y,\label{X}\\
i\hbar\,\dot Y&=E_{21}X+2\Delta N\,W_{21}=(E_{21}+2CS\Delta N)X.\label{Y}
\end{align}
The last step is Lemma 2. Apply $i\hbar\,d/dt$ to (\ref{X}) and insert (\ref{Y}):
\begin{equation}
-\hbar^2\ddot X=E_{21}(E_{21}+2CS\Delta N)\,X .
\end{equation}
For $X\propto e^{-iE_rt/\hbar}$ the left side is $E_r^2X$, which is (\ref{main}). The number left open at the start is $a=2$. $\square$

The factor 2 arises because the induced potential acts on both $N_{21}$ and $N_{12}$. Keeping $N_{21}$ alone would give $E_r=E_{21}+CS\Delta N$, which is correct to first order in $CS\Delta N$ but is not linear in the square.

\subsection*{Remark: limits and sign}
For $|CS\Delta N|\ll E_{21}$ the square root expands to
\begin{equation}
E_r-E_{21}=CS\Delta N-\frac{(CS\Delta N)^2}{2E_{21}}+\dots
\label{small}
\end{equation}
Thus the shift itself is proportional to $\Delta N$ at leading order only. The induced field opposes the displacement for either sign of $\Delta N$. If the lower subband holds more electrons, this stiffens the oscillation and raises its frequency. Equal populations give no shift, and inversion gives a red shift. For $\Delta N<-E_{21}/(2CS)$ the right side of (\ref{main}) is negative and small disturbances grow. The assumed stationary state is then unstable within the model, and the theorem no longer describes a resonance.

\section{Corollary: where the absorption peaks}

Let an external field add the potential energy $uz\cos\omega t$, and let both off-diagonal elements decay at the rate $\gamma/\hbar$. For the complex amplitudes, (\ref{X}) and (\ref{Y}) become
\begin{align}
(\hbar\omega+i\gamma)X&=E_{21}Y,\\
(\hbar\omega+i\gamma)Y&=(E_{21}+2CS\Delta N)X+2\Delta N\,z_{12}u .
\end{align}
Eliminating $Y$ gives
\begin{equation}
X=-\frac{2E_{21}\Delta N\,z_{12}\,u}{E_r^2-(\hbar\omega+i\gamma)^2}.
\end{equation}
The force on an electron is $-u\cos\omega t$ and the summed displacement per area is $z_{12}X(t)$, so the mean absorbed power per area is $P=-\tfrac12\omega u z_{12}\,\mathrm{Im}X$. With $w=\hbar\omega$ the denominator of $X$ is $E_r^2+\gamma^2-w^2-2i\gamma w$, and
\begin{equation}
P=\frac{2E_{21}\Delta N\,z_{12}^2u^2\gamma/\hbar}{(E_r^2+\gamma^2-w^2)^2/w^2+4\gamma^2}.
\end{equation}
The first term of the denominator is never negative and vanishes at $w^2=E_r^2+\gamma^2$. For $\Delta N>0$ this is the absorption maximum; for $\Delta N<0$ the sign of $P$ changes and it is the gain maximum.

Here $u$ describes the external field, which for a thin layer is set by the continuous normal component of the displacement field. If the response is referred to the total matrix element $W_{\rm tot}=z_{12}u+CSX$ instead, the same elimination gives the denominator $E_{21}^2-(\hbar\omega+i\gamma)^2$. The separation $E_{21}$ is the resonance of the response to the total field, and $E_r$ that of the response to the applied field.

\section{Plasma form and infinite walls}

Define the oscillator strength $f=2mE_{21}z_{12}^2/\hbar^2$, the effective thickness $L_{\rm eff}=z_{12}^2/S$ and $\omega_p^2=e^2\Delta N/(\varepsilon_0\varepsilon mL_{\rm eff})$. Then
\begin{equation}
f\hbar^2\omega_p^2=2mE_{21}z_{12}^2\,\frac{C\Delta N\,S}{m\,z_{12}^2}=2E_{21}CS\Delta N,
\end{equation}
so that $E_r^2=E_{21}^2+f(\hbar\omega_p)^2$. The increase of $E_r^2$ is the squared plasma energy of a slab of thickness $L_{\rm eff}$, weighted by the strength of this transition.

Infinite walls at $z=0$ and $z=L$ allow a closed evaluation. With $\theta=\pi z/L$ and $\sin2\theta=2\sin\theta\cos\theta$,
\begin{equation}
F=\frac4L\int_0^z\sin^2\theta'\cos\theta'\,dz'=\frac4{3\pi}\sin^3\theta .
\end{equation}
The mean of $\sin^6\theta$ over the well is $5/16$, hence
\begin{equation}
S=\frac{16}{9\pi^2}\cdot\frac{5L}{16}=\frac{5L}{9\pi^2}\approx0.0563\,L .
\end{equation}
Integration by parts gives $z_{12}=-\int F\,dz$. The mean of $\sin^3\theta$ is $4/(3\pi)$, so $z_{12}=-16L/(9\pi^2)$ and $L_{\rm eff}=256L/(45\pi^2)\approx0.576L$. With $E_{21}=3\pi^2\hbar^2/(2mL^2)$ the relative size of the effect is
\begin{equation}
\frac{E_r^2-E_{21}^2}{E_{21}^2}=\frac{2CS\Delta N}{E_{21}}=\frac{20\,mC\,\Delta N\,L^3}{27\pi^4\hbar^2}.
\end{equation}
At fixed $\Delta N$ it grows as $L^3$: a wider well has a longer $S$ and a smaller $E_{21}$.

\section{Worked example}

Take a well 9.0 nm wide with barriers of 250 meV, $m=0.067$ electron masses, $\varepsilon=10.9$ and $10^{12}$ electrons per cm$^2$, all in the lower subband. These are rough values in the regime of a GaAs/AlGaAs well. The well has two bound subbands, at 38.33 and 145.28 meV, so $E_{21}=106.95$ meV. The Fermi energy, 35.7 meV above the lower edge, leaves the upper subband empty at zero temperature.

The envelopes give $S=0.682$ nm. Infinite walls at the same width would give $0.0563\times9.0=0.51$ nm; the difference comes from the spread of the envelopes into the barriers. With $C=1.660$ eV nm and $N=0.01$ nm$^{-2}$,
\begin{align}
CSN&=1.660\times0.6823\times0.01\ \mathrm{eV}=11.33\ \mathrm{meV},\\
E_r^2-E_{21}^2&=2\times106.95\times11.33\approx2423\ \mathrm{meV}^2,\\
E_r&=\sqrt{11438+2423}\approx117.7\ \mathrm{meV}.
\end{align}
The shift is 10.8 meV, and the wavelength falls from 11.59 to 10.53 $\mu$m. This is 0.54 meV below the leading estimate of 11.33 meV. The second term of (\ref{small}) is $-0.60$ meV, and the next one, $(CSN)^3/(2E_{21}^2)$, is $+0.06$ meV; together they account for the difference to within 0.01 meV. A dephasing energy of 5 meV moves the absorption peak by a further 0.1 meV.

With total density, $E_{21}$ and $S$ held fixed, the populations were then changed. For $\Delta N=10^{12}$, $5\times10^{11}$, $0$ and $-5\times10^{11}$ cm$^{-2}$ the increase of $E_r^2$ is 2423.0, 1211.5, 0 and $-1211.5$ meV$^2$. These values come from numerical differentiation of the nonlinear equation of motion, with Poisson's equation solved on a grid, and do not use (\ref{main}). The inverted case has its resonance at 101.1 meV. Integrating the nonlinear equation in time after a weak kick gives 117.73 meV for the first case, equal to the formula at this precision. The instability would need an inversion of $106.95/(2\times1133)$ nm$^{-2}$, about $4.7\times10^{12}$ cm$^{-2}$. This well cannot hold such an inversion in its two subbands: the Fermi level of the upper subband would lie about 169 meV above $E_2$, while the barrier edge lies 105 meV above $E_2$ and is reached at about $2.9\times10^{12}$ cm$^{-2}$.

\section{Conditions under which proportionality fails}

\subsection*{Doping changes the reference}
Adding electrons and donors also changes the static potential. With donors spread uniformly in the well and a static dielectric constant of 12.9, self-consistency lowers $E_{21}$ by 1.03 meV and multiplies $E_{21}S$ by 0.997. The coefficient in (\ref{main}) hardly changes, but the reference does: $105.92^2-106.95^2\approx-219$ meV$^2$, about 9\% of the depolarisation term. These numbers are small because donors and electrons overlap and their charges nearly cancel. With the same donors in two sheets 1 nm thick, centred 5.5 nm outside each wall, $E_{21}$ falls by 7.6 meV and $E_{21}S$ is multiplied by 0.96; the reference then moves by about $-1560$ meV$^2$, some 64\% of the depolarisation term. An increase counted from the undoped well is therefore not simply the term in (\ref{main}).

\subsection*{Temperature}
For parallel subbands, and with $E_{21}$, $S$ and $\varepsilon$ held fixed, heat enters through $\Delta N$ alone. At 300 K, with the total density fixed, $\Delta N/N=0.936$ and the shift is 10.1 meV. At 77 K it is unchanged at the digits given.

\subsection*{Subbands that are not parallel}
Let the separation be $E(k)$, with envelopes still independent of $k$. Each $\mathbf k$ then obeys $[(\hbar\omega)^2-E(k)^2]X_{\mathbf k}=2E(k)\,\Delta n_{\mathbf k}\,CSX$, where $\Delta n_{\mathbf k}$ is its contribution to $\Delta N$. Dividing and summing over $\mathbf k$ gives
\begin{equation}
1=CS\sum_{\mathbf k}\frac{2E(k)\,\Delta n_{\mathbf k}}{(\hbar\omega)^2-E(k)^2}.
\end{equation}
If the spread of $E(k)$ is small compared with the distance from $\hbar\omega$ to these energies, each term may be expanded to first order. Equation (\ref{main}) then survives with $E_{21}$ replaced by the population-weighted mean of $E(k)$. That mean depends on filling, so strict proportionality is lost.

An energy-dependent mass $m[1+(E-V)/1.5\ \mathrm{eV}]$, with $V(z)$ the well potential, makes $E(k)$ 2.4 meV smaller at the Fermi wavevector than at $k=0$. If $E(k)$ is linear in $k^2$, the mean over the filled disk falls by half of this, 1.2 meV.

\subsection*{Exchange}
A local-density estimate of exchange, screened by the static dielectric constant 12.9 and with correlation left out, raises $E_{21}$ by 2.3 meV. It also adds $-3.1$ meV to $CSN=11.3$ meV. Together they lower $E_r$ by 0.6 meV. This small net change is a difference of larger terms, so its sign is not secure beyond the local-density approximation.

\subsection*{Smaller corrections}
Higher subbands and the continuum lower $E_r$ by 0.02 meV. Lattice vibrations, with rough transverse and longitudinal energies of 33 and 36 meV, reduce $\varepsilon$ to 10.72 at the resonance and raise $E_r$ by 0.17 meV. A photon travelling in the plane has $q\approx0.0020$ nm$^{-1}$. With $L_{\rm eff}=7.70$ nm, the electrostatic formula (\ref{Sq}) gives at this $q$ a relative change of $S$ of $-qL_{\rm eff}/2\approx-0.76\%$; the full electrostatic integral gives $-0.75\%$. Both leave out retardation, which is not negligible at the wavevector of light, so they do not estimate the complete correction. At this $q$ the Doppler effect also spreads the transition energies of single electrons, by up to $\pm0.6$ meV at the Fermi wavevector. This is much less than the distance of 10.8 meV between these energies and $E_r$.

\section{Comparison with real wells}

The chosen density suits a heavily doped mid-infrared absorber. It is high for a quantum cascade laser, where roughly $10^{11}$ cm$^{-2}$ per period is typical; with $E_{21}$ and $S$ held fixed, (\ref{small}) then gives a shift of at most about 1.1 meV. Among the changes of mass and width considered here, the largest change of $E_{21}$ comes from the energy-dependent mass above, which lowers $E_{21}$ by 5.9 meV at $k=0$. A barrier mass of 0.09 taken by itself lowers it by 3.5 meV. A well 0.3 nm wider, about one atomic monolayer, lowers it by 4.4 meV. These changes were computed one at a time and need not add. The absolute line position in the example is thus uncertain by several meV, a sizeable part of the shift itself.

The shift is less sensitive than the position. With $CSN$ held at 11.33 meV, lowering $E_{21}$ by 5.9 meV changes $E_r-E_{21}$ by only about 0.03 meV, since $E_{21}$ enters (\ref{small}) first in the second-order term. The changes of mass and width listed above also alter $S$. If the density is built from the envelopes alone, $S$ changes by one to three per cent and the shift by up to about 0.3 meV. With an energy-dependent mass the states also have a valence-band part, left out here; in a two-band model it brings the change of the shift to about 0.5 meV. These figures measure the shift from the mean separation of the filled states. With the energy-dependent mass that mean lies 1.2 meV below the separation at $k=0$, by an amount that depends on filling. Measured from the separation at $k=0$, the shift is about 9.4 meV with the envelopes alone and 9.0 meV in the two-band model, instead of 10.8 meV. This change is smaller than the 5.9 meV change of $E_{21}$, but it is not negligible. A comparison with a measured line therefore needs $E_{21}$ from a better band model, or from the same well at another population difference with the static potential accounted for.

\section*{Computed values}
\begin{verbatim}
well width: 9.0 nm
barrier height: 250 meV
effective mass / electron mass: 0.067
high-frequency eps: 10.9
static eps: 12.9
sheet density: 1.00e+12 cm^-2
bound subbands: 2
E1: 38.33 meV
E2: 145.28 meV
E21: 106.95 meV
Fermi energy above E1: 35.73 meV
Coulomb length S: 0.6823 nm
e^2/(eps0 eps): 1.6601 eV nm
C S N (small-shift estimate): 11.33 meV
resonance Er: 117.73 meV
shift Er - E21: 10.78 meV
Er from real-time motion: 117.73 meV
wavelength at E21: 11.59 um
wavelength at Er: 10.53 um
scan: N1-N2 (cm^-2), Er (meV), Er^2-E21^2 (meV^2)
  +1.00e+12  117.73  +2423.0
  +5.00e+11  112.47  +1211.5
  +0.00e+00  106.95  +0.0
  -5.00e+11  101.13  -1211.5
dephasing energy: 5.0 meV
absorption peak with dephasing: 117.84 meV
dipole length z12: 2.292 nm
oscillator strength (mass m): 0.988
Leff: 7.70 nm
plasma energy: 49.53 meV
infinite walls S/L: 0.05629
infinite walls Leff/L: 0.5764
Er change, higher subbands: -0.02 meV
E21 change, band bending: -1.03 meV
E21*S ratio, bent/flat: 0.9966
E21 change, static exchange: 2.25 meV
N times exchange kernel: -3.06 meV
Er change, all exchange: -0.55 meV
E21 change, nonparabolic: -5.87 meV
E21(kF) - E21(0), nonparabolic: -2.44 meV
E21 change, barrier mass 0.09: -3.48 meV
E21 change, well 0.3 nm wider: -4.40 meV
eps at Er with phonons: 10.72
Er change, phonons: 0.17 meV
(N1-N2)/N at 77 K: 1.0000
shift at 77 K: 10.78 meV
(N1-N2)/N at 300 K: 0.9364
shift at 300 K: 10.13 meV
S change at photon wavevector: -0.75 %
Doppler half-spread: 0.56 meV
\end{verbatim}
